# How Large Is a Polar Mode's Loss Tangent at 1 GHz?: verification in Python

```python
# Result under test: far below a polar mode with frequency-independent
# friction, the loss tangent is
#     tan(delta) = S * g * nu / (eps_total * nu0**2)
# nu0: transverse mode wavenumber, g: full width, nu: field wavenumber (cm^-1)
# S: dimensionless static strength, eps_total: static permittivity including S.
# Time dependence is exp(-i omega t), so positive Im(eps) means absorption.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve, minimize_scalar

nu0, g, S, eps_total = 200.0, 20.0, 15.0, 20.0
eps_background = eps_total - S
frequency = 1e9
omega = 2 * np.pi * frequency
cm_per_hz = 1 / (100 * const.c)
nu = frequency * cm_per_hz


def permittivity(v, centre=nu0, friction=g):
    return eps_background + S * centre**2 / (
        centre**2 - v**2 - 1j * friction * v)


def loss_tangent(v):
    value = permittivity(v)
    return value.imag / value.real


def peak_and_width(curve):
    found = minimize_scalar(lambda v: -curve(v), bounds=(150, 250),
                            method="bounded", options={"xatol": 1e-7})
    peak, half = found.x, -found.fun / 2
    left = brentq(lambda v: curve(v) - half, peak - 60, peak)
    right = brentq(lambda v: curve(v) - half, peak, peak + 60)
    return peak, right - left


eps_loss = S * g * nu / nu0**2
tan_mode = eps_loss / eps_total

# Impulse response from the equation of motion, time in units of 1/omega0.
damping, drive = g / nu0, nu / nu0


def impulse_motion(t, y):
    p, velocity = y[:2]
    return [velocity, -damping * velocity - p,
            p * np.cos(drive * t), p * np.sin(drive * t)]


impulse = solve_ivp(impulse_motion, (0, 700), [0, S, 0, 0],
                    method="DOP853", rtol=1e-11, atol=1e-13)
assert impulse.success
real_time = eps_background + impulse.y[2, -1]
loss_time = impulse.y[3, -1]
tan_time = loss_time / real_time
assert abs(tan_time / tan_mode - 1) < 1e-5
assert abs(real_time / eps_total - 1) < 1e-6

# Driven motion: electrical work and friction heat in one settled cycle.
slow = 0.01
period = 2 * np.pi / slow


def driven_motion(t, y):
    p, velocity = y[:2]
    field = np.cos(slow * t)
    return [velocity, S * field - damping * velocity - p,
            field * velocity, damping * velocity**2 / S]


driven = solve_ivp(driven_motion, (0, 2 * period), [0, 0, 0, 0],
                   method="DOP853", rtol=1e-10, atol=1e-12,
                   t_eval=[period, 2 * period])
assert driven.success
work, heat = driven.y[2:, 1] - driven.y[2:, 0]
work_formula = np.pi * S * damping * slow
assert abs(work / heat - 1) < 1e-5
# The low-frequency law omits terms of relative order slow**2.
assert abs(work / work_formula - 1) < 1e-3

# Strength and width from the imaginary permittivity eps''. For this strong
# mode the bulk absorption coefficient is about 75 cm^-1 wide, so its width
# must not be used as g.
area_low = quad(lambda v: permittivity(v).imag / v, 0, 2000,
                points=[nu0], limit=300)[0]
area_high = quad(lambda v: permittivity(v).imag / v, 2000, np.inf)[0]
strength_sum = 2 * (area_low + area_high) / np.pi
assert abs(strength_sum / S - 1) < 1e-6
peak_plain, width_plain = peak_and_width(lambda v: permittivity(v).imag)
width_weighted = peak_and_width(lambda v: v * permittivity(v).imag)[1]
assert abs(width_weighted / g - 1) < 1e-5
assert abs(width_plain / g - 1) < 0.02

# Friction with memory, adjusted to the same eps'' peak position and width.
bath_rate = 200.0


def memory_loss(v, centre, friction):
    return permittivity(v, centre, friction / (1 - 1j * v / bath_rate)).imag


def memory_mismatch(parameters):
    peak, width = peak_and_width(lambda v: memory_loss(v, *parameters))
    return [peak - peak_plain, width - width_plain]


memory_fit = fsolve(memory_mismatch, [190.0, 36.0], epsfcn=1e-6)
assert np.max(np.abs(memory_mismatch(memory_fit))) < 1e-3
memory_ratio = memory_loss(nu, *memory_fit) / permittivity(nu).imag
assert 1.3 < memory_ratio < 3.0

# One unit of the background assigned to a second polar mode.
second_nu, second_width, second_strength = 400.0, 20.0, 1.0
second_eps = (second_strength * second_nu**2 /
              (second_nu**2 - nu**2 - 1j * second_width * nu))
second_share = second_eps.imag / permittivity(nu).imag

# Width change for decay into two equal phonons.
cold, hot = 300.0, 358.15


def phonon_factor(temperature):
    energy = const.h * const.c * 100 * nu0 / 2
    return 1 + 2 / np.expm1(energy / (const.k * temperature))


heat_ratio = phonon_factor(hot) / phonon_factor(cold)

# Film capacitor and competing losses, in SI units inside the program.
thickness, side, voltage, resistance = 10e-9, 10e-6, 1.0, 1.0
capacitance = const.epsilon_0 * eps_total * side**2 / thickness
field = voltage / thickness
breakdown_field = 4e8
tan_electrode = omega * resistance * capacitance
complex_capacitance = capacitance * permittivity(nu) / eps_total
impedance = resistance + 1 / (-1j * omega * complex_capacitance)
tan_circuit = impedance.real / abs(impedance.imag)
assert abs(tan_circuit / (tan_electrode + tan_mode) - 1) < 1e-5

leakage = 1e-3
tan_leakage = leakage / field / (omega * const.epsilon_0 * eps_total)
matching_conductivity = omega * const.epsilon_0 * eps_loss

defect_step, tau_min, tau_max = 0.1, 1e-12, 1.0
log_range = np.log(tau_max / tau_min)


def defect_integrand(log_tau):
    x = omega * np.exp(log_tau)
    return defect_step / log_range * x / (1 + x**2)


defect_loss = quad(defect_integrand, np.log(tau_min), np.log(tau_max),
                   points=[-np.log(omega)], limit=300)[0]
defect_formula = np.pi * defect_step / (2 * log_range)
# The finite shortest relaxation time removes about half a percent.
assert abs(defect_loss / defect_formula - 1) < 0.01
tan_defect = defect_loss / eps_total
assert tan_leakage < tan_mode < tan_defect < tan_electrode

# Rough ionic displacement for one formula unit of an oxide. The charge of 5 e
# is illustrative and not fitted to the mode: with hafnium and oxygen masses,
# S = 15 at 200 cm^-1 needs about 3.4 e.
cell_volume, effective_charge, bond = 35e-30, 5.0, 2.1e-10
polarization = const.epsilon_0 * S * field
displacement = polarization * cell_volume / (effective_charge * const.e)
assert displacement / bond < 0.01
assert field < breakdown_field

assert 0.5e-5 < tan_mode < 2e-5
print(f"Mode wavenumber: {nu0:.0f} cm^-1")
print(f"Mode frequency: {nu0 / cm_per_hz / 1e12:.3f} THz")
print(f"Full width: {g:.0f} cm^-1")
print(f"Mode strength: {S:.0f} (dimensionless)")
print(f"Background permittivity: {eps_background:.0f} (dimensionless)")
print(f"Total permittivity: {eps_total:.0f} (dimensionless)")
print(f"Field frequency: {frequency / 1e9:.0f} GHz")
print(f"Field wavenumber: {nu:.6f} cm^-1")
print(f"Field/mode frequency ratio: {drive:.4e} (dimensionless)")
print(f"Imaginary permittivity, formula: {eps_loss:.4e} (dimensionless)")
print(f"Imaginary permittivity, motion: {loss_time:.4e} (dimensionless)")
print(f"Loss tangent, formula: {tan_mode:.4e} (dimensionless)")
print(f"Loss tangent, motion: {tan_time:.4e} (dimensionless)")
print(f"Quality factor of mode loss: {1 / tan_mode:.0f} (dimensionless)")
print(f"Loss tangent if 20 is half width: {2 * tan_mode:.4e} (dimensionless)")
print(f"Imaginary permittivity at mode: {permittivity(nu0).imag:.1f}"
      " (dimensionless)")
print(f"Strength from absorption integral: {strength_sum:.5f} (dimensionless)")
print(f"Width of eps'' peak: {width_plain:.3f} cm^-1")
print(f"Width of nu*eps'' peak: {width_weighted:.3f} cm^-1")
print(f"Test drive/mode frequency ratio: {slow:.2f} (dimensionless)")
print(f"Work per test cycle: {work:.6f} eps0*E0^2")
print(f"Friction heat per test cycle: {heat:.6f} eps0*E0^2")
print(f"Low-frequency work formula: {work_formula:.6f} eps0*E0^2")
for ghz in (1, 10, 100, 1000):
    test_nu = ghz * 1e9 * cm_per_hz
    full = loss_tangent(test_nu)
    linear = S * g * test_nu / (eps_total * nu0**2)
    print(f"At {ghz} GHz: full tan {full:.4e} (dimensionless),"
          f" excess over linear {100 * (full / linear - 1):.2e} %")
print(f"Memory bath rate: {bath_rate:.0f} cm^-1")
print(f"Memory-fit bare mode: {memory_fit[0]:.2f} cm^-1")
print(f"Memory-fit static friction: {memory_fit[1]:.2f} cm^-1")
print(f"Loss with/without memory: {memory_ratio:.3f} (ratio)")
print(f"Second mode: {second_nu:.0f} cm^-1, width {second_width:.0f} cm^-1,"
      f" strength {second_strength:.0f} (dimensionless)")
print(f"Second-mode added loss: {100 * second_share:.2f} %")
print(f"Temperatures compared: {cold:.0f} K and {hot:.2f} K")
print(f"Width ratio, hot/cold: {heat_ratio:.3f} (ratio)")
print(f"Film thickness: {thickness * 1e9:.0f} nm; side: {side * 1e6:.0f} um")
print(f"Voltage: {voltage:.0f} V; series resistance: {resistance:.0f} ohm")
print(f"Capacitance: {capacitance * 1e12:.3f} pF")
print(f"Working field: {field / 1e8:.1f} MV/cm")
print(f"Rough breakdown field: {breakdown_field / 1e8:.0f} MV/cm")
print(f"Electrode loss tangent: {tan_electrode:.3e} (dimensionless)")
print(f"Electrode/mode loss: {tan_electrode / tan_mode:.0f} (ratio)")
print(f"Assumed leakage: {leakage / 1e4:.1e} A/cm2")
print(f"Leakage loss tangent: {tan_leakage:.2e} (dimensionless)")
print(f"Conductivity matching mode loss: {matching_conductivity / 100:.3e} S/cm")
print(f"Defect permittivity step: {defect_step:.1f} (dimensionless)")
print(f"Defect relaxation times: {tau_min:.0e} to {tau_max:.0f} s")
print(f"Defect loss tangent: {tan_defect:.3e} (dimensionless)")
print(f"Defect/mode loss: {tan_defect / tan_mode:.1f} (ratio)")
print(f"Rough formula volume: {cell_volume * 1e30:.0f} angstrom^3;"
      f" effective charge: {effective_charge:.0f} e")
print(f"Ionic polarization: {polarization * 100:.3f} uC/cm2")
print(f"Ionic displacement: {displacement * 1e12:.3f} pm")
print(f"Displacement/rough {bond * 1e9:.2f} nm bond:"
      f" {100 * displacement / bond:.3f} %")
print("OK")
```

Printed output:

```
Mode wavenumber: 200 cm^-1
Mode frequency: 5.996 THz
Full width: 20 cm^-1
Mode strength: 15 (dimensionless)
Background permittivity: 5 (dimensionless)
Total permittivity: 20 (dimensionless)
Field frequency: 1 GHz
Field wavenumber: 0.033356 cm^-1
Field/mode frequency ratio: 1.6678e-04 (dimensionless)
Imaginary permittivity, formula: 2.5017e-04 (dimensionless)
Imaginary permittivity, motion: 2.5017e-04 (dimensionless)
Loss tangent, formula: 1.2509e-05 (dimensionless)
Loss tangent, motion: 1.2509e-05 (dimensionless)
Quality factor of mode loss: 79945 (dimensionless)
Loss tangent if 20 is half width: 2.5017e-05 (dimensionless)
Imaginary permittivity at mode: 150.0 (dimensionless)
Strength from absorption integral: 15.00000 (dimensionless)
Width of eps'' peak: 19.987 cm^-1
Width of nu*eps'' peak: 20.000 cm^-1
Test drive/mode frequency ratio: 0.01 (dimensionless)
Work per test cycle: 0.047133 eps0*E0^2
Friction heat per test cycle: 0.047133 eps0*E0^2
Low-frequency work formula: 0.047124 eps0*E0^2
At 1 GHz: full tan 1.2509e-05 (dimensionless), excess over linear 3.47e-06 %
At 10 GHz: full tan 1.2509e-04 (dimensionless), excess over linear 3.47e-04 %
At 100 GHz: full tan 1.2513e-03 (dimensionless), excess over linear 3.47e-02 %
At 1000 GHz: full tan 1.2956e-02 (dimensionless), excess over linear 3.57e+00 %
Memory bath rate: 200 cm^-1
Memory-fit bare mode: 190.02 cm^-1
Memory-fit static friction: 37.97 cm^-1
Loss with/without memory: 2.103 (ratio)
Second mode: 400 cm^-1, width 20 cm^-1, strength 1 (dimensionless)
Second-mode added loss: 1.67 %
Temperatures compared: 300 K and 358.15 K
Width ratio, hot/cold: 1.187 (ratio)
Film thickness: 10 nm; side: 10 um
Voltage: 1 V; series resistance: 1 ohm
Capacitance: 1.771 pF
Working field: 1.0 MV/cm
Rough breakdown field: 4 MV/cm
Electrode loss tangent: 1.113e-02 (dimensionless)
Electrode/mode loss: 890 (ratio)
Assumed leakage: 1.0e-07 A/cm2
Leakage loss tangent: 8.99e-12 (dimensionless)
Conductivity matching mode loss: 1.392e-07 S/cm
Defect permittivity step: 0.1 (dimensionless)
Defect relaxation times: 1e-12 to 1 s
Defect loss tangent: 2.831e-04 (dimensionless)
Defect/mode loss: 22.6 (ratio)
Rough formula volume: 35 angstrom^3; effective charge: 5 e
Ionic polarization: 1.328 uC/cm2
Ionic displacement: 0.580 pm
Displacement/rough 0.21 nm bond: 0.276 %
OK
```
